# Why impurity-assisted tunnelling overtakes direct tunnelling in thick barriers

**Question.** An insulating barrier between two metals contains localized impurity levels. An electron can tunnel straight across, or through one of these levels. Why does the second path win when the barrier is thick, although few impurities sit at the right energy, and at what thickness does it take over?

**Answer.**

## Two steps instead of one

Let the barrier have thickness $d$ and let an electron wave decay in it as $e^{-\kappa z}$. Direct tunnelling multiplies the amplitude by $e^{-\kappa d}$ and the probability by $e^{-2\kappa d}$.

An impurity level in the middle is linked to each metal across half the distance, so its energy width is proportional to $e^{-2\kappa(d/2)}=e^{-\kappa d}$. If the electron's energy matches the level and the two links are equal, transmission is complete, however thick the barrier. What shrinks with thickness is the energy range of this match. If levels are spread evenly in energy, the chance of a match is proportional to the width, and the mean conductance falls as $e^{-\kappa d}$.

The slower law therefore belongs to an average over level energies, not to each impurity. A level detuned by much more than its width transmits in proportion to the product of its two widths, that is, as $e^{-2\kappa d}$. The average is carried by rare resonant levels. If the levels occupied a band of energies that missed the Fermi level, the argument would fail.

The crossover thickness depends on the prefactors, so both conductances must be calculated in one model.

## The model

The barrier is rectangular and stands $\varphi$ above the Fermi level. The metals are free-electron metals with Fermi energy $E_F$, and one mass $m$ holds throughout. Define

$$V=E_F+\varphi,\quad k=\frac{\sqrt{2mE_F}}{\hbar},\quad \kappa=\frac{\sqrt{2m\varphi}}{\hbar},\quad K^2=k^2+\kappa^2=\frac{2mV}{\hbar^2}.$$

Impurities are short-ranged and uniform in position, with $\nu$ levels per volume and energy near the Fermi level. Electrons do not interact and scatter elastically. The bias is small, $\kappa d\gg1$, and both spins count, so the conductance is $2e^2/h$ times the summed transmission.

## Direct tunnelling

For transverse wavevector $q$, the normal wavevector in the metal and the decay constant satisfy

$$k_q^2=k^2-q^2,\qquad \kappa_q^2=\kappa^2+q^2,\qquad k_q^2+\kappa_q^2=K^2 .$$

At the first interface, $e^{ik_qz}+re^{-ik_qz}$ joins $t_1e^{-\kappa_qz}$. Continuity of value and slope gives $1+r=t_1$ and $ik_q(1-r)=-\kappa_qt_1$. Eliminating $r$,

$$t_1=\frac{2k_q}{k_q+i\kappa_q},\qquad |t_1|^2=\frac{4k_q^2}{K^2}.$$

At the second interface, a decaying wave of unit amplitude and its reflection $b$ join an outgoing wave $t_2$. Now $1+b=t_2$ and $-\kappa_q(1-b)=ik_qt_2$, so

$$t_2=\frac{2\kappa_q}{\kappa_q-ik_q},\qquad |t_2|^2=\frac{4\kappa_q^2}{K^2}.$$

Repeated reflections inside a thick barrier are exponentially small. The velocities on the two sides are equal, hence

$$T_q=\frac{16k_q^2\kappa_q^2}{K^4}\,e^{-2\kappa_qd}.$$

To sum over $q$ per unit area, use $u=\kappa_q$ as variable. Since $q\,dq=u\,du$,

$$\int\!\frac{d^2q}{(2\pi)^2}T_q=\frac{1}{2\pi}\int_\kappa^\infty\!du\,u\,\frac{16k_q^2u^2}{K^4}e^{-2ud},$$

where extending the upper limit costs an exponentially small error. Write $u=\kappa(1+s)$ and $\beta=\kappa^2/k^2$. To first order, $u^3=\kappa^3(1+3s)$ and $k_q^2=k^2(1-2\beta s)$. The weight $e^{-2\kappa ds}$ has integral $1/(2\kappa d)$ and mean $\langle s\rangle=1/(2\kappa d)$. Therefore

$$\frac{G_{\rm dir}}{A}=\frac{2e^2}{h}\,\frac{4k^2\kappa^3}{\pi K^4d}\,e^{-2\kappa d}\left[1+\frac{3/2-\beta}{\kappa d}+\dots\right].$$

The factor $1/d$ arises because a thicker barrier admits a narrower cone of directions.

## The width of an impurity level

Outside its short range, an impurity level near the Fermi energy has the normalized orbital

$$\psi(r)=\sqrt{\frac{\kappa}{2\pi}}\,\frac{e^{-\kappa r}}{r},\qquad 4\pi\int_0^\infty r^2\psi^2dr=2\kappa\int_0^\infty e^{-2\kappa r}dr=1 .$$

At distance $z$ from the impurity plane, the transverse Fourier component of $e^{-\kappa r}/r$ is $(2\pi/\kappa_q)e^{-\kappa_qz}$. Each component leaks into the metal with amplitude factor $t_2$ and carries flux $\hbar k_q/m$ per unit density. The width $\Gamma$ is $\hbar$ times the total escape rate:

$$\Gamma(z)=\hbar\int\!\frac{d^2q}{(2\pi)^2}\,\frac{\hbar k_q}{m}\,\frac{4\kappa_q^2}{K^2}\,\frac{\kappa}{2\pi}\,\frac{4\pi^2}{\kappa_q^2}\,e^{-2\kappa_qz}
=\frac{8\pi\hbar^2\kappa}{mK^2}\int\!\frac{d^2q}{(2\pi)^2}\,k_q\,e^{-2\kappa_qz}.$$

The same substitution gives $u\,k_q\approx\kappa k[1+(1-\beta)s]$, now with $\langle s\rangle=1/(2\kappa z)$. The remaining integral is $\kappa k\,e^{-2\kappa z}/(4\pi z)$ at leading order. With $\hbar^2\kappa^2/m=2\varphi$,

$$\Gamma(z)=\frac{C}{z}e^{-2\kappa z}\left[1+\frac{1-\beta}{2\kappa z}+\dots\right],\qquad C=\frac{4\varphi k}{K^2}.$$

## Transmission through one level

Let $a$ be the amplitude on a level of energy $E_0$ and total width $\Gamma=\Gamma_L+\Gamma_R$. A state $p$ of the left metal, at energy $E$, drives it with coupling $w_p$:

$$i\hbar\dot a=(E_0-i\Gamma/2)\,a+w_pe^{-iEt/\hbar}\ \Rightarrow\ |a|^2=\frac{|w_p|^2}{(E-E_0)^2+\Gamma^2/4}.$$

The escape rate to the right is $\Gamma_R|a|^2/\hbar$. The left width is $\Gamma_L=2\pi\sum_p|w_p|^2\delta(E-E_p)$, so summing over left states replaces $|w_p|^2$ by $\Gamma_L\,dE/2\pi$. The rate becomes $T\,dE/h$, with

$$T(E)=\frac{\Gamma_L\Gamma_R}{(E-E_0)^2+(\Gamma_L+\Gamma_R)^2/4}.$$

At resonance with $\Gamma_L=\Gamma_R$ this equals one. Averaging over level energies needs $\int dx/(x^2+\Gamma^2/4)=2\pi/\Gamma$:

$$\int T\,dE_0=\frac{2\pi\Gamma_L\Gamma_R}{\Gamma_L+\Gamma_R}.$$

This drops the interference between the resonant and the direct wave. A three-dimensional scattering calculation that keeps it was made for the example below, with $d=2.0$ nm and an impurity 0.9 nm from one metal. Integrated over level energies within 0.2 eV of resonance, it gave 0.2916 meV for the resonant part, against 0.2918 meV from the formula. Interference contributed $-0.00002$ meV.

## Which impurities count

Place an impurity at $z=d/2+u$, where $u$ from here on is its distance from the centre. At leading order, replace the slowly varying $1/z$ by $2/d$. Then

$$\Gamma_{L,R}=\frac{2C}{d}e^{-\kappa d}e^{\mp2\kappa u},\qquad
\frac{\Gamma_L\Gamma_R}{\Gamma_L+\Gamma_R}=\frac{C}{d}\,\frac{e^{-\kappa d}}{\cosh2\kappa u}.$$

Off centre, one link is stronger but the weaker one limits the current. The active layer has an effective thickness $\int du/\cosh2\kappa u=\pi/(2\kappa)$, independent of $d$. Multiplying by $2\pi\nu$,

$$\frac{G_{\rm imp}}{A}=\frac{2e^2}{h}\,\frac{4\pi^2\nu\varphi k}{K^2\kappa d}\,e^{-\kappa d}\left[1-\frac{\beta}{\kappa d}+\dots\right].$$

The bracket has two sources. First, the width correction at $z=d/2$ is $1+(1-\beta)/(\kappa d)$. Second, the $1/z$ factors differ on the two sides. With $y=2u/d$,

$$\frac12\ln\frac{\Gamma_R}{\Gamma_L}=2\kappa u+\frac12\ln\frac{1+y}{1-y}\approx2\left(\kappa+\frac1d\right)u .$$

The active layer is thus narrowed by the factor $1-1/(\kappa d)$. The geometric mean of the widths changes only at order $y^2$, which is second order in $1/(\kappa d)$. The product of the two factors is the bracket.

## The crossover

Divide the two conductances. The factors $1/d$ cancel, and

$$\frac{4\pi^2\nu\varphi k}{K^2\kappa}\cdot\frac{\pi K^4}{4k^2\kappa^3}=\frac{\pi^3\nu\varphi K^2}{k\kappa^4}=\frac{\pi^3\nu V}{k\kappa^2},$$

because $\varphi/\kappa^2=\hbar^2/2m$ and $\hbar^2K^2/2m=V$. In the corrections $\beta$ cancels as well:

$$R=\frac{G_{\rm imp}}{G_{\rm dir}}=\frac{\pi^3\nu V}{k\kappa^2}\,e^{\kappa d}\left[1-\frac{3}{2\kappa d}+\dots\right].$$

Setting $R=1$ and taking the logarithm gives

$$\kappa d+\ln\!\left(1-\frac{3}{2\kappa d}\right)=L,\qquad L=\ln\frac{k\kappa^2}{\pi^3\nu V}.$$

To leading order $\kappa d=L$. Expanding the small logarithm and inserting this value once,

$$d^*\approx\frac1\kappa\left(L+\frac{3}{2L}\right).$$

The result requires $L\gg1$, meaning few impurity levels per volume $1/(k\kappa^2)$ and energy $V$. With dense impurities $L$ is small and the thick-barrier expansion has no valid crossover.

The expansion was tested against full integrals over transverse momentum and position. For the barrier below at $\kappa d=20$, the bracket came out as 0.928, against 0.925 at first order. Between $\kappa d=20$ and 40, with the factor $1/d$ removed, the conductances decayed at 2.002 and 1.000 times $\kappa$. A central impurity detuned by 0.1 eV, with its $1/d^2$ removed, decayed at 2.007 times $\kappa$ between $\kappa d=12$ and 20.

## A number for a defective oxide

Take a magnetic junction with a TiO$_2$ barrier containing oxygen-deficiency levels. The rough model values are $\varphi=0.5$ eV, $E_F=5$ eV, the free-electron mass, and $\nu=10^{18}$ cm$^{-3}$eV$^{-1}=10^{-3}$ nm$^{-3}$eV$^{-1}$. They give $\kappa=3.623$ nm$^{-1}$ and $k=11.456$ nm$^{-1}$, so

$$L=\ln\frac{11.456\times3.623^2}{\pi^3\times10^{-3}\times5.5}\approx\ln882=6.78 .$$

The leading estimate is $6.78/3.623=1.87$ nm. The correction $3/(2L)=0.22$ raises it to $7.00/3.623=1.93$ nm, which is also the value from the full integrals.

The change of regime is quick. In this model the ratio $R$ is 0.025 at 1.0 nm, 1.3 at 2.0 nm and 52 at 3.0 nm. At the crossover each path conducts $1.5\times10^{-5}$ S/µm², so together they give a resistance-area product of about $3\times10^4$ Ω µm². Ten times more impurities shift the leading crossover down by $\ln10/\kappa=0.64$ nm.

## What happens to the magnetoresistance

Let the two metals be equal ferromagnets whose interface transmission factors for the two spins are proportional to $1\pm P$. Spin is conserved. Direct tunnelling contains the product of the two interface factors. Its parallel and antiparallel conductances are proportional to $(1+P)^2+(1-P)^2=2(1+P^2)$ and $2(1-P^2)$, so

$$\mathrm{TMR}_{\rm dir}=\frac{1+P^2}{1-P^2}-1=\frac{2P^2}{1-P^2}.$$

For the impurity path, multiply $\Gamma_L$ by $a$ and $\Gamma_R$ by $b$. The position profile becomes

$$\frac{ab\,\Gamma_L\Gamma_R}{a\Gamma_L+b\Gamma_R}=\sqrt{ab}\;\frac{C}{d}\,\frac{e^{-\kappa d}}{\cosh\!\left(2\kappa u+\tfrac12\ln(b/a)\right)} .$$

Unequal interfaces shift the active layer without changing its area, leaving the geometric mean $\sqrt{ab}$. The parallel sum is $(1+P)+(1-P)=2$ and the antiparallel sum is $2\sqrt{1-P^2}$. Hence

$$\mathrm{TMR}_{\rm imp}=\frac1{\sqrt{1-P^2}}-1 .$$

For small $P$ this is $P^2/2$, one quarter of the direct value $2P^2$. With $P=0.4$ the two paths give 9% and 38%. At the thickness where they would be equal for $P=0$, the combined value is 23%. The signal thus falls with thickness even though the polarization is held fixed and no spin flips.

## Mean junction and single junction

At the crossover a central level has a total width of 0.33 meV, far below $k_BT=25.9$ meV at 300 K. Temperature therefore decides how many levels take part in one device. The thermal factor $-\partial f/\partial E$ has height $1/(4k_BT)$ and unit area, so its effective width is $4k_BT$. The number of active impurities is roughly

$$N\approx A\,\nu\,\frac{\pi}{2\kappa}\,4k_BT .$$

A square of side 10 µm has about 4500, and the mean describes it well. A square of side 100 nm has about 0.45. Many such junctions then have no well-placed level, while others conduct well above the mean. For small devices, $d^*$ describes the average over many junctions.

## What the model leaves out

Each change below starts from $d^*=1.93$ nm, with the other settings held fixed.

**Image forces.** Attraction to the metals lowers and rounds the barrier. With a fast permittivity of 6, the crossover was re-estimated by requiring the same total decay $\int\kappa(x)\,dx$, with prefactors unchanged. It moves to 2.5 nm. This overstates the shift, because the prefactor of $R$ varies as $1/\kappa^2$ and the mean $\kappa$ has fallen to about 2.8 nm$^{-1}$. Allowing for that alone brings the crossover back to about 2.35 nm. Solving the wave equation in the lowered barrier, which also changes the interface factors, gives 2.2 to 2.3 nm, depending on how the image potential is cut off at the metals.

**Charging.** Two electrons in the orbital repel with about 0.48 eV for a static permittivity of 30. Bulk screening is doubtful for so small an orbital, and weaker screening would raise this value. This far exceeds $k_BT$, so an empty level takes one electron and blocks a second. With $x=(E_0-\mu)/k_BT$, where $\mu$ is the Fermi level, the level is empty with probability $1/(1+2e^{-x})$, and a metal state at that energy is filled with probability $f=1/(1+e^x)$. In linear response the current follows their product, where free electrons would have $f(1-f)$, whose integral over $x$ is one. With $y=e^{-x}$,

$$\int_{-\infty}^{\infty}\!\frac{f\,dx}{1+2e^{-x}}=\int_0^\infty\!\frac{dy}{(1+y)(1+2y)}=\left[\ln\frac{1+2y}{1+y}\right]_0^\infty=\ln2 .$$

The impurity conductance falls to 0.69 of its free value and $d^*$ rises to 2.03 nm. If levels lying deeper by the charging energy are equally dense, their second electron adds another $\ln2$. The factor becomes 1.39 and $d^*$ falls to about 1.85 nm. This treatment omits Kondo correlations, and it does not give the magnetoresistance of charged levels.

**Mass and roughness.** Doubling the transverse mass in the barrier gives 2.12 nm, because more directions contribute to direct tunnelling. Doubling every mass gives 1.56 nm, mainly through the larger $\kappa$. Thickness fluctuations of 0.1 nm rms give 1.99 nm: thin spots favour the path with the steeper decay.

**Temperature.** Thermal spread at 300 K raises direct tunnelling more than impurity tunnelling and moves the crossover to 1.97 nm. Emission over the barrier top is estimated by letting every electron above the top cross, so it does not decay with thickness. This upper estimate overtakes the impurity path at 3.7 nm. Reflection at the sharp edges of the rectangular barrier would weaken the emission, so in this model the impurity path leads from about 2.0 nm to at least 3.7 nm. Phonon-assisted hopping through impurity pairs, estimated with an assumed attempt rate of $10^{13}$ s$^{-1}$, is $2$ to $3\times10^{-4}$ of the single-impurity path at the crossover, depending on how the occupation factors of the three links are treated, and about 1% at 3.7 nm. Longer hopping chains were not estimated.

**Bias.** A reading voltage of 10 mV gives a field of 0.05 MV/cm at the crossover, well below the rough scale of 1 MV/cm or more at which thin oxides break down.

## Beside a real junction

A barrier of a few tenths of an eV to about 1 eV is a reasonable rough range for TiO$_2$ contacts. The effective mass is less certain and can be well above the free-electron value. The defect density is a chosen round number; it depends strongly on growth, and real defect levels need not be evenly spread in energy. Electrons in TiO$_2$ can also distort the lattice and trap themselves as polarons, an effect not sized here. Magnetic memory commonly uses MgO barriers about 1 nm thick, with resistance-area products of roughly ten Ω µm², so the resistance at this crossover is far too high for such a cell. Image forces raise the result by roughly 0.3 nm and a doubling of every mass lowers it by roughly 0.4 nm, while a tenfold error in defect density moves it by about 0.6 nm. With the free-electron mass and the chosen density, a crossover of 2 to 2.5 nm is a fair reading, not a prediction for a particular film. Thinning the barrier suppresses the impurity share if defect density and barrier height stay the same, which a change of growth conditions may not respect.

The remaining values are in the numerical output.

## Computed results

```
Fermi energy 5.0 eV, barrier 0.5 eV
impurity density 1e+18 /(cm3 eV)
temperature 300 K, kT 25.85 meV
kappa 3.623 /nm, k 11.456 /nm
argument of logarithm 881.6, L 6.782
crossover, leading formula 1.872 nm
crossover, corrected formula 1.933 nm
crossover, full integrals 1.933 nm
kappa d at full crossover 7.00
corrected crossover at 1e+17 /(cm3 eV): 2.553 nm
corrected crossover at 1e+19 /(cm3 eV): 1.329 nm
leading shift per decade of density 0.636 nm
full/leading ratio R at kappa d 20: 0.9276
  first-order prediction 0.9250
decay/kappa: direct 2.002, averaged 1.000
decay/kappa: impurity detuned 0.1 eV 2.007
scattering test: d 2.0 nm, z 0.9 nm
  widths left, right 0.2932, 0.0552 meV
  resonance area, scattering 0.2916 meV
  resonance area, formula 0.2918 meV
  interference area -0.00002 meV
total width of central level at d* 0.334 meV
thickness nm, direct S/um2, impurity S/um2, ratio:
  1.0  3.100e-02  7.861e-04  0.0254
  1.5  4.864e-04  9.354e-05  0.1923
  2.0  9.136e-06  1.174e-05  1.2849
  2.5  1.878e-07  1.545e-06  8.2294
  3.0  4.072e-09  2.110e-07  51.8111
each conductance at d* 1.545e-05 S/um2
resistance-area product at d* 3.237e+04 ohm um2
polarization 0.4; TMR direct 38.1 %
TMR impurity 9.1 %, at d* 22.9 %
thermal factors: direct 1.179, impurity 1.048
crossover with thermal spread 1.966 nm
thermal emission 1.667e-08 S/um2
emission overtakes impurities at 3.70 nm
fast, static permittivity 6, 30
crossover with image lowering 2.513 nm
impurity charging energy 0.482 eV
single-occupancy factor 0.6932
crossover, one charge transition 2.034 nm
crossover, both charge transitions 1.843 nm
crossover, transverse mass doubled 2.119 nm
crossover, all masses doubled 1.564 nm
crossover, roughness 0.1 nm rms: 1.993 nm
assumed hopping attempt rate 1e+13 /s
pair hopping/single impurity at d* 2.73e-04
same ratio at 3.70 nm: 9.85e-03
active impurities, 100 nm square 0.448
active impurities, 10 um square 4484
field at 10 mV and d* 0.0517 MV/cm
```
